\section*{Nitrogen coordination of silicon in SiN$_x$: random bonding against random mixture}

\subsection*{Problem}

A silicon nitride film has the composition SiN$_x$, where $x$ is the number of nitrogen atoms per silicon atom and $0\le x\le 4/3$. Every silicon atom has four bonds and every nitrogen atom has three. There are no N--N bonds and no dangling bonds. I write Si$^{n+}$ for a silicon atom with $n$ nitrogen neighbours; the superscript is a formal label that counts neighbours.

\begin{enumerate}
\item[(a)] For a uniform film with $x=0.8$, find the fractions of Si$^{0}$ to Si$^{4+}$ in the random bonding model and in the random mixture model.
\item[(b)] In a second uniform film, a fraction $f_4=0.5$ of the silicon is Si$^{4+}$ (a made-up reading). Find $x$ in each model.
\item[(c)] A transition layer of thickness $w=1.2$ nm leads from silicon to Si$_3$N$_4$, with $x$ rising linearly with depth from 0 to $4/3$. Its silicon density varies linearly with $x$, from an assumed $\rho_0=50$ nm$^{-3}$ at the silicon side to an assumed $\rho_1=40$ nm$^{-3}$ at the nitride side. Find the number of Si$^{1+}$, Si$^{2+}$ and Si$^{3+}$ atoms per unit area in the random bonding model, and compare with the random mixture.
\end{enumerate}

\subsection*{Solution}

\paragraph{The bond probability.}
I count bonds per silicon atom. Let $b_{\mathrm{SiN}}$ and $b_{\mathrm{SiSi}}$ be the numbers of Si--N and Si--Si bonds. All three bonds of each nitrogen atom go to silicon. A Si--Si bond uses two silicon bond ends and a Si--N bond uses one, so
\begin{equation}
b_{\mathrm{SiN}}=3x,\qquad 2b_{\mathrm{SiSi}}+b_{\mathrm{SiN}}=4 .
\end{equation}
Hence $b_{\mathrm{SiSi}}=(4-3x)/2$. Of the four bonds that leave a silicon atom, the average share that ends on nitrogen is
\begin{equation}
p=\frac{b_{\mathrm{SiN}}}{4}=\frac{3x}{4}.
\end{equation}
This runs from $p=0$ in silicon to $p=1$ in Si$_3$N$_4$.

\paragraph{Random bonding.}
The premise of this model is that the four bonds of a silicon atom end on nitrogen independently, each with probability $p$. A particular choice of $n$ bonds to nitrogen and $4-n$ bonds to silicon has probability $p^n(1-p)^{4-n}$, and there are $\binom{4}{n}$ such choices. The fraction of Si$^{n+}$ is therefore
\begin{equation}
f_n=\binom{4}{n}\left(\frac{3x}{4}\right)^{n}\left(1-\frac{3x}{4}\right)^{4-n}.
\end{equation}

\paragraph{Random mixture.}
Here I take the film as a mixture of silicon regions and Si$_3$N$_4$ regions, and leave the atoms at their boundaries out of the count. Each silicon atom then has either four silicon neighbours or four nitrogen neighbours. If a fraction $m_4$ has four nitrogen neighbours, the number of Si--N bonds per silicon atom is $4m_4$. This must equal $3x$, which gives
\begin{equation}
m_0=1-\frac{3x}{4},\qquad m_4=\frac{3x}{4},\qquad m_1=m_2=m_3=0 .
\end{equation}

\paragraph{(a) Fractions in the uniform film.}
With $x=0.8$ I get $p=0.60$. The fractions, which are pure numbers, are:

\begin{center}
\begin{tabular}{lcc}
\hline
State & Random bonding & Random mixture\\
\hline
Si$^{0}$ & 0.0256 & 0.4000\\
Si$^{1+}$ & 0.1536 & 0\\
Si$^{2+}$ & 0.3456 & 0\\
Si$^{3+}$ & 0.3456 & 0\\
Si$^{4+}$ & 0.1296 & 0.6000\\
\hline
\end{tabular}
\end{center}

The intermediate states Si$^{1+}$ to Si$^{3+}$ together hold a fraction $0.8448$ of the silicon under random bonding and none under random mixture.

I check the mean and the spread of $n$. Both models give the mean $4p=3x=2.40$, as the bond count demands, so the mean cannot tell them apart. The variance can. For four independent bonds it is the sum of four equal variances $p(1-p)$; for the mixture, $n$ is 0 or 4. Thus
\begin{equation}
\sigma^2_{\mathrm{bonding}}=4p(1-p)=0.960,\qquad
\sigma^2_{\mathrm{mixture}}=16p(1-p)=3.84 .
\end{equation}

\paragraph{(b) Composition from the Si$^{4+}$ fraction.}
Random bonding has $f_4=p^4$, and random mixture has $m_4=p$. Setting each equal to the reading and using $x=4p/3$, I find
\begin{equation}
x_{\mathrm{bonding}}=\frac43 f_4^{1/4}=1.12,\qquad
x_{\mathrm{mixture}}=\frac43 f_4=0.667 .
\end{equation}
The same reading thus implies more nitrogen under random bonding, because all four independent bonds must end on nitrogen to make one Si$^{4+}$.

\paragraph{(c) The graded transition layer.}
I measure the depth $z$ from the silicon side and apply the fractions $f_n$ at the local composition. Since $x=(4/3)z/w$, the bond probability is $p=z/w$, and $dz=w\,dp$. The silicon density is $\rho(p)=\rho_0(1-p)+\rho_1p$. The number of Si$^{n+}$ atoms per unit area is
\begin{equation}
N_n=\int_0^w \rho f_n\,dz
=w\binom{4}{n}\int_0^1\left[\rho_0(1-p)+\rho_1p\right]p^n(1-p)^{4-n}\,dp .
\end{equation}
For non-negative integers $a$ and $b$ the beta integral is
\begin{equation}
\int_0^1p^a(1-p)^b\,dp=\frac{a!\,b!}{(a+b+1)!} .
\end{equation}
The term in $\rho_0$ has $a=n$, $b=5-n$, and contributes $4!\,(5-n)/6!=(5-n)/30$. The term in $\rho_1$ has $a=n+1$, $b=4-n$, and contributes $4!\,(n+1)/6!=(n+1)/30$. So
\begin{equation}
N_n=\frac{w}{30}\left[(5-n)\rho_0+(n+1)\rho_1\right].
\end{equation}
A length times a number per volume is a number per area, as required. For Si$^{1+}$,
\begin{equation}
N_1=\frac{1.2\ \mathrm{nm}}{30}\left[4(50\ \mathrm{nm^{-3}})+2(40\ \mathrm{nm^{-3}})\right]=11.2\ \mathrm{nm^{-2}} .
\end{equation}
In the same way
\begin{equation}
N_2=10.8\ \mathrm{nm^{-2}},\qquad N_3=10.4\ \mathrm{nm^{-2}} .
\end{equation}
The sum over the intermediate states is
\begin{equation}
N_1+N_2+N_3=\frac{3w}{10}(\rho_0+\rho_1)=32.4\ \mathrm{nm^{-2}} .
\end{equation}
The layer holds $w(\rho_0+\rho_1)/2=54.0$ nm$^{-2}$ of silicon in all. The intermediate share is therefore $3/5$, whatever the values of $w$, $\rho_0$ and $\rho_1$.

For the random mixture I replace $f_0$ by $1-p$ and $f_4$ by $p$ in the integral over depth:
\begin{equation}
M_0=w\left(\frac{\rho_0}{3}+\frac{\rho_1}{6}\right)=28.0\ \mathrm{nm^{-2}},\qquad
M_4=w\left(\frac{\rho_0}{6}+\frac{\rho_1}{3}\right)=26.0\ \mathrm{nm^{-2}} .
\end{equation}
These two add up to the same total, and the intermediate states are empty. With the same composition profile and the same silicon density, the two models thus differ by $32.4$ nm$^{-2}$ in the intermediate silicon of this model layer.